\section*{Why a ballistic breakdown spot heats its anode more}

A thermal calculation of a broken-down oxide must decide where to place the heat source. The electrical measurement gives the total power $IV$, but the temperature field depends on how much of it is released in each electrode. Placing half on each side is a definite physical assumption, and for a ballistic spot it fails whenever electrons of higher energy pass more easily. In the example below, a spot carrying $1.74\,\mu$W releases $1.46\,\mu$W in the anode and $0.28\,\mu$W in the cathode. An equal division would put $0.87\,\mu$W in each, too little in the anode by a factor of 1.7 and too much in the cathode by a factor of 3.1.

Let the spot join two large metallic electrodes at zero temperature. The cathode is filled up to the Fermi energy $\mu_C$ and the anode up to $\mu_A$, with
\begin{equation}
\mu_C-\mu_A=eV>0 .
\end{equation}
Here $e>0$ is the magnitude of the electron charge, and $I$ is the magnitude of the current. Electrons cross from cathode to anode. Ballistic means that an electron keeps its energy while it is in the spot. It may be reflected, but it excites no phonon, defect or other electron there. Relaxation takes place in the electrodes, and all the energy released in an electrode is counted as power deposited in it. Interactions enter through a fixed mean potential, which may depend on the bias.

Consider first one transverse mode in a lead. States moving towards the spot in the wave-number interval $dk$ number $2\,dk/(2\pi)$ per unit length, the factor 2 being for spin. Their velocity is $v=\hbar^{-1}dE/dk$, so the rate at which they arrive is
\begin{equation}
v\,\frac{2\,dk}{2\pi}=v\,\frac{1}{\pi}\,\frac{dE}{\hbar v}=\frac{dE}{\pi\hbar}.
\end{equation}
The velocity has cancelled against the density of states. Let $\mathcal T(E)$ be the transmission probability summed over incoming modes, at the bias considered. Below $\mu_A$ both electrodes are full. Flux conservation makes the summed transmission the same in both directions, so the two flows cancel there. Above $\mu_C$ both electrodes are empty. Net transfer therefore takes place in the window between the Fermi energies, at the rate $\mathcal T\,dE/(\pi\hbar)$, and
\begin{equation}
I=\frac{e}{\pi\hbar}\int_{\mu_A}^{\mu_C}\mathcal T(E)\,dE. \label{current}
\end{equation}

Now follow the energy of one transfer. An electron of energy $E$ enters the anode with $E-\mu_A$ above its Fermi energy. After relaxation, and after the external circuit has removed one electron at $\mu_A$, the anode has gained the heat $E-\mu_A$. The same transfer leaves an empty state at $E$ in the cathode. The circuit supplies an electron at $\mu_C$, and filling the empty state releases $\mu_C-E$. The two powers are
\begin{align}
P_A&=\frac{1}{\pi\hbar}\int_{\mu_A}^{\mu_C}(E-\mu_A)\,\mathcal T(E)\,dE, \label{pa}\\
P_C&=\frac{1}{\pi\hbar}\int_{\mu_A}^{\mu_C}(\mu_C-E)\,\mathcal T(E)\,dE. \label{pc}
\end{align}
In their sum the energy $E$ cancels and the factor $\mu_C-\mu_A=eV$ comes out of the integral. Hence $P_A+P_C=IV$, as energy conservation requires.

These power integrals were tested on a many-electron system whose heat flow can be followed directly. Two tight-binding chains of 400 sites were joined through one site. In units of the hopping energy, that site lay at 0.9 and was coupled to each chain with strength 0.6. The chains were filled to Fermi energies of about $0.5$ and $-0.5$, and the whole system was evolved in time. The heat gained by each chain, its energy gain minus its Fermi energy times its gain in electrons, grew at half the rate given by (\ref{pa}) and (\ref{pc}) to within 2 per cent. The half is expected, because the evolution included only one spin direction. The anode share was 0.571 both from the evolution and from the integrals.

Measure energy from the middle of the window, so that $\mu_C=eV/2$ and $\mu_A=-eV/2$. The difference of the two weights is then
\begin{equation}
(E-\mu_A)-(\mu_C-E)=2E-(\mu_A+\mu_C)=2E .
\end{equation}
Subtracting (\ref{pc}) from (\ref{pa}), and writing $E=x$ in the upper half of the window and $E=-x$ in the lower half, gives
\begin{align}
P_A-P_C&=\frac{2}{\pi\hbar}\int_{-eV/2}^{eV/2}E\,\mathcal T(E)\,dE \nonumber\\
&=\frac{2}{\pi\hbar}\int_0^{eV/2}x\,[\mathcal T(x)-\mathcal T(-x)]\,dx. \label{pair}
\end{align}
If $\mathcal T$ never decreases with energy in the window, the bracket is nowhere negative, and $P_A\ge P_C$.

Equality needs a closer look. It requires $\mathcal T(x)=\mathcal T(-x)$ for almost every $x$ between 0 and $eV/2$. Such values of $x$ can be chosen as close to $eV/2$ as desired. For each of them, monotonicity holds $\mathcal T$ between two equal numbers throughout $(-x,x)$, so it is constant there. Letting $x$ approach $eV/2$ makes it constant over the whole window. Therefore, if $\mathcal T$ is nondecreasing in the window and not constant inside it,
\begin{equation}
P_A>P_C,\qquad P_A>\tfrac12 IV. \label{result}
\end{equation}
Constant transmission gives half in each electrode, and transmission that falls with energy gives the cathode the larger part. The bias need not be small. If the voltage reshapes the barrier, the condition applies to the transmission at that voltage as a function of energy.

The physical content is that electrons in the upper half of the window leave most of their energy in the anode, while those in the lower half leave most in the cathode. A rising transmission selects the first group. It need not rise everywhere, since (\ref{pair}) asks for a positive weighted sum and not for a positive bracket at each $x$. A resonance low in the window can reverse the result. For a Lorentzian transmission centred 0.3 eV below the middle of a 1 eV window, with half-width 0.1 eV, the anode receives a share of 0.25.

The size of the asymmetry is measured by the anode share $s=P_A/(IV)$. Since $E-\mu_A=E+eV/2$, dividing (\ref{pa}) by $V$ times (\ref{current}) gives
\begin{equation}
s=\frac12+\frac{\int E\,\mathcal T\,dE}{eV\int\mathcal T\,dE}, \label{share}
\end{equation}
with both integrals over the window. Let $\mathcal T$ be smooth and, for simplicity, independent of bias. Near the middle, $\mathcal T(E)=\mathcal T_0+\mathcal T_0'E+\dots$. The constant drops out of the numerator by symmetry, and
\begin{equation}
\int_{-eV/2}^{eV/2}\mathcal T_0'E^2dE=\mathcal T_0'\,\frac{2}{3}\left(\frac{eV}{2}\right)^3=\frac{\mathcal T_0'(eV)^3}{12}.
\end{equation}
The denominator is $\mathcal T_0(eV)^2$ to leading order. For $\mathcal T_0>0$ this leaves
\begin{equation}
s\simeq\frac12+\frac{eV}{12}\,\frac{\mathcal T_0'}{\mathcal T_0}. \label{small}
\end{equation}
At zero temperature the division becomes equal as the bias vanishes, and the first correction is set by the logarithmic slope of the transmission.

A limit on that slope also limits the share at large bias. Suppose $\mathcal T>0$ and $d\ln\mathcal T/dE\le\alpha$ throughout the window. Write $\mathcal T=gw$ with $w=e^{\alpha E}$. Then $d\ln g/dE\le0$, so $g$ does not increase. Compare the mean energy weighted by $w$ with that weighted by $gw$. The sign of their difference is the sign of
\begin{align}
D&=\int Ew\,dE\int gw\,dE-\int Egw\,dE\int w\,dE \nonumber\\
&=\iint w(E)w(E')\,E\,[g(E')-g(E)]\,dE\,dE' \nonumber\\
&=\tfrac12\iint w(E)w(E')(E-E')[g(E')-g(E)]\,dE\,dE'. \label{double}
\end{align}
The last line is the average of the second line and the same expression with $E$ and $E'$ exchanged. Its two differences never have opposite signs, because $g$ does not increase. Thus $D\ge0$, and the share cannot exceed that of the pure exponential. For the exponential put $y=E+eV/2$ and $u=\alpha eV$. Integration by parts gives
\begin{equation}
\int_0^{eV}y\,e^{\alpha y}dy=\frac{eV e^u}{\alpha}-\frac{e^u-1}{\alpha^2},
\end{equation}
while $\int_0^{eV}e^{\alpha y}dy=(e^u-1)/\alpha$. Dividing the first by $eV$ times the second,
\begin{equation}
s\le\frac{1}{1-e^{-u}}-\frac1u. \label{bound}
\end{equation}
For large $u$ the right side tends to $1-1/u$: under a purely exponential transmission, the electrons come from a layer of depth about $1/\alpha$ below $\mu_C$.

A narrow constriction gives a transmission for which all this can be evaluated. Lateral confinement raises the lowest energy at which a mode can propagate, and the rise is greatest at the neck. If the width changes slowly along the path, motion in the lowest mode sees this threshold as a potential. Near its top, at height $\Phi$, take
\begin{equation}
U(x)=\Phi-\tfrac12m\omega^2x^2,
\end{equation}
where $m$ is the effective mass and $\omega$ measures the curvature. With $\xi=x\sqrt{m\omega/\hbar}$ and $\varepsilon=(E-\Phi)/(\hbar\omega)$, the Schr\"odinger equation becomes
\begin{equation}
\frac{d^2\psi}{d\xi^2}+(\xi^2+2\varepsilon)\psi=0. \label{schrodinger}
\end{equation}
Far from the top the local wave number is $\sqrt{\xi^2+2\varepsilon}\simeq\xi+\varepsilon/\xi$. Its integral is the phase $\xi^2/2+\varepsilon\ln\xi$, and constant flux requires an amplitude proportional to $\xi^{-1/2}$. The transmitted wave on the right is therefore
\begin{equation}
\psi\simeq t\,\xi^{\,i\varepsilon-1/2}e^{i\xi^2/2}. \label{outgoing}
\end{equation}

The reflected wave follows by continuing this solution to the left through complex $\xi=\rho e^{i\varphi}$ at large $\rho$, where the asymptotic form applies. The modulus of the exponential is $\exp(-\tfrac12\rho^2\sin2\varphi)$. In the first quadrant the solution decays, and there is no growing partner, because that would be a wave arriving from the right. Passing into the second quadrant, the solution grows, so any admixture of the other exponential stays negligible beside it and the coefficient in (\ref{outgoing}) is preserved. At $\varphi=\pi$ the power gives
\begin{equation}
(e^{i\pi})^{i\varepsilon-1/2}=e^{-\pi\varepsilon}e^{-i\pi/2}=-i\,e^{-\pi\varepsilon}.
\end{equation}
On the negative axis the phase $\xi^2/2$ has the derivative $\xi<0$, so this term moves to the left and is the reflected wave. Hence $|r|^2=|t|^2e^{-2\pi\varepsilon}$. The incident wave, which is invisible in the second quadrant, is fixed by flux conservation: for unit incident amplitude, $|r|^2+|t|^2=1$. It follows that
\begin{equation}
\mathcal T(E)=|t|^2=\frac{1}{1+e^{-\alpha(E-\Phi)}},\qquad \alpha=\frac{2\pi}{\hbar\omega}. \label{barrier}
\end{equation}
Direct integration of (\ref{schrodinger}) at five values of $\varepsilon$ from $-1.3$ to $0.4$ agrees with this formula to a relative error of $2.2\times10^{-5}$ or less.

Differentiating the logarithm of (\ref{barrier}) gives
\begin{equation}
\frac{d\ln\mathcal T}{dE}=\frac{\alpha e^{-\alpha(E-\Phi)}}{1+e^{-\alpha(E-\Phi)}}=\alpha(1-\mathcal T), \label{slope}
\end{equation}
which is positive and less than $\alpha$. The share therefore lies between one half and the bound (\ref{bound}). It approaches the bound when the barrier top is far above $\mu_C$. When the top is far below $\mu_A$, transmission is nearly unity across the window and the share returns to one half, so a well-conducting spot of this kind need not favour the anode appreciably.

Another limit is a barrier so smooth that tunnelling is negligible, $\alpha eV\to\infty$, with its top inside the window. Transmission is then a step at $\Phi$, the mean energy of the transmitted electrons is $(\Phi+eV/2)/2$, and (\ref{share}) gives
\begin{equation}
s=\frac34+\frac{\Phi}{2eV},\qquad -\frac{eV}{2}<\Phi<\frac{eV}{2}.
\end{equation}
The share rises from one half to one as the top moves from $\mu_A$ to $\mu_C$. The asymmetry thus does not depend on tunnelling; it depends on energy selection.

For numbers, take a soft breakdown spot in 2.5 nm of SiO$_2$ between metal electrodes at 1 V. The model parameters are $\Phi=0.8$ eV above the middle of the window, $\hbar\omega=1$ eV and an effective mass of half the free mass. They describe an effective barrier and are not derived from the shape of a real spot. A round, hard-walled neck with this curvature widens slowly only if its radius is well below 0.6 nm. With hard walls the next modes then lie more than 1.8 eV higher. Oxide walls are not hard: with walls 3 eV above the middle of the window and the lowest mode at 0.8 eV, the gap is 1.1 eV at a radius of 0.6 nm and 1.6 eV at 0.45 nm. Only the lowest mode is counted here. Then $\alpha=6.283$ eV$^{-1}$. The barrier top lies 0.3 eV above $\mu_C$, where
\begin{equation}
\mathcal T(\mu_C)=\frac{1}{1+e^{6.283\times0.3}}=0.132 .
\end{equation}
The transmission falls to $6.5\times10^{-3}$ at the middle and $2.8\times10^{-4}$ at $\mu_A$. Because the derivative of $\ln[1+e^{\alpha(E-\Phi)}]/\alpha$ is $\mathcal T$,
\begin{equation}
\int_{\mu_A}^{\mu_C}\mathcal T\,dE=\frac1\alpha\ln\frac{1+e^{\alpha(\mu_C-\Phi)}}{1+e^{\alpha(\mu_A-\Phi)}}=0.02245\ \mathrm{eV}.
\end{equation}
The conductance unit $e^2/(\pi\hbar)$, a velocity in Gaussian units, corresponds to $77.48\,\mu$S. The current is $77.48\,\mu\mathrm S\times0.02245\,\mathrm V=1.74\,\mu$A, and the power at 1 V is $1.74\,\mu$W. The integral (\ref{pa}) gives
\begin{equation}
P_A=1.46\,\mu\mathrm W=14.6\ \mathrm{erg/s},\qquad s=0.837,
\end{equation}
and $P_C=0.28\,\mu$W. An electron releases 0.84 eV in the anode on average. The bound (\ref{bound}) is 0.843, so this spot is close to the exponential limit. With the barrier held fixed relative to the middle of the window, the zero-temperature share is 0.725 at 0.5 V and 0.552 at 0.1 V. At 0.05 V both the integral and (\ref{small}) give 0.526. At room temperature the low-bias values are quite different, as shown below.

Finite temperature does not remove the result if both electrodes have the same temperature $\Theta$. With $f(z)=1/(e^{z/k_B\Theta}+1)$, the window is replaced by the weight
\begin{equation}
W(E)=f(E-eV/2)-f(E+eV/2).
\end{equation}
Using $f(-z)=1-f(z)$ gives $W(-E)=W(E)$, and $W$ is positive. The pairing in (\ref{pair}) still works with $W$ inside the integral, provided that $\mathcal T$ increases over all energies that contribute. At 300 K the example's current rises by 3.5 per cent and its share becomes 0.849. This exceeds (\ref{bound}), which was derived for zero temperature.

At low bias the thermal correction is no longer small. The weight $W$ has area $eV$ and mean square energy $(eV)^2/12+\pi^2(k_B\Theta)^2/3$, so for a transmission nearly linear over the energies that contribute, (\ref{small}) becomes
\begin{equation}
s\simeq\frac12+\frac{\mathcal T_0'}{\mathcal T_0}\left[\frac{eV}{12}+\frac{\pi^2(k_B\Theta)^2}{3eV}\right].
\end{equation}
The second term is the Peltier heat, which is proportional to the current and therefore outlasts the Joule heat $IV$ as the bias falls. It exceeds the first term when $eV<2\pi k_B\Theta$, or 0.16 eV at 300 K. At that temperature the example's share is 0.75 at 0.5 V, 0.69 at 0.1 V and 0.80 at 0.05 V. At 0.02 V it is 1.2: the anode receives more than $IV$, and the cathode is cooled.

Two simplifications concern the barrier itself. A real barrier flattens into the electrodes, and the voltage drop tilts it. A smooth profile with the same height and curvature before tilting, electrode bands starting about 5 eV below the middle of the window, and the full voltage drop across it gives 0.93 of the current and a share of 0.846. Since this is above the zero-temperature bound, the logarithmic slope must exceed $2\pi/\hbar\omega$ somewhere in the window. The result depends somewhat on the assumed band depth: 3 eV gives 0.89 of the current and a share of 0.851, and 8 eV gives 0.96 and 0.843. This profile is wider than the oxide: for 5 eV its decay length is 1.33 nm, and only about three quarters of the voltage drop falls inside the 2.5 nm. A parabola with a linear drop confined to the oxide, at the same band depth, gives 0.87 of the current and a share of 0.832, slightly below 0.837. The shift of the share is thus about 0.01, and its sign depends on the profile. The second simplification is the neglect of image charges. For an electron midway between metal planes a distance $d$ apart, the images lie at $d,2d,3d,\dots$ on both sides with alternating signs. Half the interaction energy with them is
\begin{equation}
-\frac{e^2}{\epsilon d}\left(1-\frac12+\frac13-\dots\right)=-\frac{e^2\ln2}{\epsilon d}.
\end{equation}
With a rough optical permittivity $\epsilon=2.1$ this is $-0.19$ eV. If $\Phi$ does not already include it, lowering the top by this amount with the curvature unchanged multiplies the current by 2.9 but moves the share only to 0.826. For this barrier, whose top lies above $\mu_C$, the current is far more sensitive to the height than the division of power is. With the top inside the window, the share also depends clearly on the height.

Set beside real devices, the thickness and voltage are those of a thin gate oxide, and a microampere at 1 V is a plausible scale for a damaged but not metallic path; such currents vary over orders of magnitude. The barrier is an effective one, much lower than the roughly 3 eV between silicon and intact SiO$_2$. Many real gates have silicon electrodes, which breaks the assumption of metallic ones. If a degenerate n-type cathode supplies electrons from only about 0.1 eV below $\mu_C$, with the barrier unchanged, the zero-temperature current falls to 0.45 of its value and the share rises to 0.955. Energy loss inside the spot acts the other way. If every electron gave one oxide phonon of roughly 0.15 eV to the spot, with transmission unchanged, the anode share would fall to about $0.84-0.15=0.69$. By the same estimate, an average of a little over two such phonons per electron would bring it down to one half. At 1 V and for this barrier, the anode therefore still receives most of the heat if electrons lose well under 0.34 eV on the way. Whatever they do lose belongs in a thermal calculation as a separate source in the oxide. Even a small loss can matter for the temperature of the spot, because the oxide conducts heat much less well than a metal. The numerical output below gives more digits for the example at 1 V.

\section*{Values computed for the example and the checks}
\begin{verbatim}
bias: 1.00 V
barrier top above window middle: 0.80 eV
hbar*omega: 1.00 eV
effective mass: 0.50 free masses
oxide thickness: 2.50 nm
mean field: 4.00 MV/cm
alpha: 6.2832 1/eV
u = alpha*eV: 6.2832
barrier width at mu_C: 0.605 nm
T at mu_A: 2.835e-04
T at window middle: 6.519e-03
T at mu_C: 0.1318
integral of T over window: 0.02245 eV
conductance quantum 2e^2/h: 77.481 uS
current: 1.7396 uA
conductance I/V: 1.7396 uS
total power: 1.7396 uW
anode power: 1.4563 uW
anode power, converted: 14.563 erg/s
cathode power: 0.2833 uW
anode share: 0.8371
mean energy released in anode: 0.8371 eV per electron
upper bound on share: 0.8427
anode share at 0.1 V: 0.5517
anode share at 0.5 V: 0.7250
share at 0.05 V, integral: 0.52597
share at 0.05 V, small-bias law: 0.52601
chain test, anode share from evolution: 0.5708
chain test, anode share from integrals: 0.5708
parabola test, largest relative error of T: 2.2e-05
lowest share, 2000 random increasing T: 0.5148
share with resonance 0.3 eV below middle, half-width 0.1 eV, 1 V: 0.2502
300 K: current ratio 1.0354, share 0.8494
electrode band depth below middle: 5.0 eV
smooth barrier decay length: 1.330 nm
smooth barrier: current ratio 0.9302, share 0.8457
smooth barrier, relative shift of T on halving step: 2.5e-08
optical permittivity: 2.1
image lowering at mid-oxide: 0.190 eV
image force: current ratio 2.874, share 0.8262
spot radius: 0.60 nm
gap to next two transverse modes: 1.884 eV
next two modes, current relative to first: 1.6e-05
phonon energy: 0.15 eV
share if each electron loses one phonon in spot: 0.6871
phonons per electron that bring share to half: 2.25
silicon cathode, occupied depth: 0.10 eV
silicon cathode: current ratio 0.4499, share 0.9547
\end{verbatim}
